**Channel sums, shot noise and a one-atom aluminium contact**

The program examines why $g=G/(2e^2/h)=\sum T_n\approx1$ does not prove one open channel; $T_n$ are the channel transmissions, $N$ is their number and $F=\sum T_n(1-T_n)/\sum T_n$ is the Fano factor. It asserts that the current and the growth of the number variance in a time-evolved chain agree with the transmission formulas within 1% and 4%, and that enumerated Slater determinants reproduce the first three counting statistics. It searches random channel sets for violations of $F\ge1-g$ and $N\ge g/(1-F)$ and finds none. For a tight-binding aluminium atom with rough parameters, it compares the four-orbital formula with a unitary scattering matrix that keeps 24 electrode orbitals. It also asserts the relations between orbital occupation and transmission, and the closing of the fourth channel when the coupling vectors are parallel. At the distance chosen to give $g=1$, the output shows transmissions 0.809, 0.095, 0.095 and 0.0003, with $F=0.327$. These values of $g$ and $F$ require at least two channels, and the third cumulant separates the aluminium set from a two-channel set that shares them. Hopping within the electrode layers is the largest neglected effect that was sized: it lowers $g$ to 0.74 at fixed levels.

## Check in Python

```python
"""
Result under test: conductance g = G/(2e^2/h) = sum(T_n) near one does not
prove one open channel. Shot noise, F = sum T(1-T)/sum T, gives the bound
N >= g/(1-F). A one-atom Al contact illustrates this with s and p orbitals.
T_n: channel transmissions; N: number of channels; F: Fano factor.
Gamma_L, Gamma_R: electrode broadening matrices in eV; rho: electrode
density of states per orbital and spin in 1/eV. Fermi energy is zero.
Orbital order: s, px, py, pz. Lengths are in nm and energies in eV.
Aluminium hoppings, splitting and work function are rough typical values.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(4)
e, h, kB = const.e, const.h, const.k
G0 = 2 * e**2 / h
kinetic = const.hbar**2 / (2 * const.m_e) / e * 1e18  # eV nm^2

bond = 0.286
hops_al = np.array([-1.2, 1.3, 2.1, -0.6])  # ss, sp, pp-sigma, pp-pi
splitting = 5.0
work_function = 4.0
valence = 3
kappa = np.sqrt(work_function / kinetic)
density = valence / (bond**3 / np.sqrt(2))
fermi_kinetic = kinetic * (3 * np.pi**2 * density) ** (2 / 3)
rho_al = (3 * valence / (2 * fermi_kinetic)) / 2 / 4


def hop_block(vector, hops):
    """Two-centre hoppings from an atom at the origin to one at vector."""
    distance = np.linalg.norm(vector)
    n = vector / distance
    ss, sp, pps, ppp = hops * np.exp(-kappa * (distance - bond))
    block = np.zeros((4, 4))
    block[0, 0] = ss
    block[0, 1:] = sp * n
    block[1:, 0] = -sp * n
    block[1:, 1:] = pps * np.outer(n, n) + ppp * (np.eye(3) - np.outer(n, n))
    return block


def hamiltonian(level_p, split):
    return np.diag([level_p - split, level_p, level_p, level_p])


def electron_count(level_p, split, gamma):
    """Occupation, both spins, from complex levels in the wide-band limit."""
    z = np.linalg.eigvals(hamiltonian(level_p, split) - 0.5j * gamma)
    return np.sum(1 - 2 / np.pi * np.arctan(z.real / (-z.imag)))


class Contact:
    def __init__(self, stretch=0.0, hops=hops_al, rho=rho_al,
                 split=splitting, shift=0.0, level=None):
        radius, height = bond / np.sqrt(3), bond * np.sqrt(2 / 3)
        angles = 2 * np.pi * np.arange(3) / 3
        ring = radius * np.column_stack([np.cos(angles), np.sin(angles)])
        left = np.column_stack([ring, np.full(3, -height)])
        right = np.column_stack([-ring, np.full(3, height + stretch)])
        offset = np.array([shift, 0, 0])
        self.left, self.right = left - offset, right - offset
        self.VL = np.hstack([hop_block(r, hops) for r in self.left])
        self.VR = np.hstack([hop_block(r, hops) for r in self.right])
        self.GL = 2 * np.pi * rho * self.VL @ self.VL.T
        self.GR = 2 * np.pi * rho * self.VR @ self.VR.T
        self.hops, self.rho, self.split = hops, rho, split
        if level is None:
            level = brentq(lambda x: electron_count(
                x, split, self.GL + self.GR) - valence, -20, 20)
        self.level = level

    def green(self, energy=0.0):
        return np.linalg.inv(energy * np.eye(4)
                             - hamiltonian(self.level, self.split)
                             + 0.5j * (self.GL + self.GR))

    def channels(self, energy=0.0):
        g = self.green(energy)
        values = np.linalg.eigvals(self.GL @ g @ self.GR @ g.conj().T)
        assert np.max(np.abs(values.imag)) < 1e-7
        return np.sort(values.real)[::-1]

    def occupations(self):
        """Orbital occupations by direct quadrature of the spectral function."""
        return np.array([quad(lambda x: -2 / np.pi * self.green(x)[i, i].imag,
                              -np.inf, 0, epsabs=1e-9, limit=200)[0]
                         for i in range(4)])

    def scattering(self, keep=(0, 1, 2, 3), direct=False, within=False):
        """S matrix with all 24 electrode orbitals kept explicitly."""
        keep = list(keep)
        m = len(keep)
        atoms = np.vstack([self.left, self.right])
        extra = np.zeros((24, 24))
        for i, j in combinations(range(6), 2):
            same_side = (i < 3) == (j < 3)
            if (same_side and within) or (not same_side and direct):
                b = hop_block(atoms[j] - atoms[i], self.hops)
                extra[4*i:4*i+4, 4*j:4*j+4] = b
                extra[4*j:4*j+4, 4*i:4*i+4] = b.T
        V = np.hstack([self.VL, self.VR])[keep]
        H = hamiltonian(self.level, self.split)[np.ix_(keep, keep)]
        inverse = np.block([[-H, -V],
                            [-V.T, 1j / (np.pi * self.rho) * np.eye(24)
                             - extra]])
        full = np.linalg.inv(inverse)
        return np.eye(24) - 2j / (np.pi * self.rho) * full[m:, m:]


def transmitted(S):
    half = len(S) // 2
    return np.linalg.svd(S[half:, :half], compute_uv=False) ** 2


def fano(T):
    return np.sum(T * (1 - T)) / np.sum(T)


def third(T):
    return np.sum(T * (1 - T) * (1 - 2 * T)) / np.sum(T)


# Current and noise from time evolution of a filled chain with a weak link.
n, link, excess = 300, 0.5, 20
half_chain = -(np.eye(n, k=1) + np.eye(n, k=-1))
orbitals = np.linalg.eigh(half_chain)[1]
chain = np.kron(np.eye(2), half_chain)
chain[n - 1, n] = chain[n, n - 1] = -link
energies, modes = np.linalg.eigh(chain)
initial = np.zeros((2 * n, n))
nL, nR = n // 2 + excess, n // 2 - excess
initial[:n, :nL] = orbitals[:, :nL]
initial[n:, nL:] = orbitals[:, :nR]
projected = modes.T @ initial


def right_statistics(time):
    state = modes @ (np.exp(-1j * energies * time)[:, None] * projected)
    overlap = state[n:].conj().T @ state[n:]
    mean = np.trace(overlap).real
    return np.array([mean, mean - np.sum(np.abs(overlap) ** 2)])


def chain_transmission(energy):
    k = np.arccos(-energy / 2)
    return (4 * link**2 * np.sin(k)**2
            / abs(1 - link**2 * np.exp(2j * k))**2)


times = (60.0, 140.0)
measured = ((right_statistics(times[1]) - right_statistics(times[0]))
            / (times[1] - times[0]))
muL, muR = [-2 * np.cos(np.pi * (m + 0.5) / (n + 1)) for m in (nL, nR)]
rate = quad(chain_transmission, muR, muL)[0] / (2 * np.pi)
noise_rate = quad(lambda x: chain_transmission(x)
                  * (1 - chain_transmission(x)), muR, muL)[0] / (2 * np.pi)
assert abs(measured[0] / rate - 1) < 0.01
# Finite time leaves a logarithmic variance term of order one per cent.
assert abs(measured[1] / noise_rate - 1) < 0.04

# Counting statistics by enumeration of all outgoing Slater determinants.
random_matrix = rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6))
S_random = np.linalg.qr(random_matrix)[0]
outcomes = list(combinations(range(6), 3))
prob = np.array([abs(np.linalg.det(S_random[list(c), :3]))**2
                 for c in outcomes])
number = np.array([sum(i >= 3 for i in c) for c in outcomes])
T_random = transmitted(S_random)
mean = prob @ number
assert abs(prob.sum() - 1) < 1e-10
assert abs(mean - T_random.sum()) < 1e-10
assert abs(prob @ (number - mean)**2 / mean - fano(T_random)) < 1e-10
assert abs(prob @ (number - mean)**3 / mean - third(T_random)) < 1e-10

# Search for violations of the channel-count and one-channel bounds.
for _ in range(3000):
    sample = rng.random(rng.integers(1, 7))
    assert len(sample) >= sample.sum() / (1 - fano(sample)) - 1e-10
    assert fano(sample) >= 1 - sample.sum() - 1e-10

# Symmetric contact: occupation and transmission from separate calculations.
symmetric = Contact()
occ = symmetric.occupations()
T_sym = symmetric.channels()
assert abs(occ.sum() - valence) < 1e-5
g_sym = symmetric.green()
T_lateral = symmetric.GL[1, 1] * symmetric.GR[1, 1] * abs(g_sym[1, 1])**2
assert abs(T_lateral - np.sin(np.pi * occ[1] / 2)**2) < 1e-5

parallel_hops = np.array([-1.2, 1.3, 1.3**2 / 1.2, 0.0])
parallel = Contact(hops=parallel_hops)
occ_parallel = parallel.occupations()
pair = np.ix_([0, 3], [0, 3])
gp = parallel.green()[pair]
T_pair = np.linalg.eigvals(parallel.GL[pair] @ gp @ parallel.GR[pair]
                           @ gp.conj().T).real
prediction = np.sin(np.pi * (occ_parallel[0] - occ_parallel[3]) / 2)**2
assert abs(T_pair.max() - prediction) < 1e-5
assert abs(T_pair.min()) < 1e-10

# Pull one electrode back until the conductance equals one quantum.
stretch = brentq(lambda x: Contact(x).channels().sum() - 1, 0, 0.2)
contact = Contact(stretch)
T = contact.channels()
S = contact.scattering()
assert np.allclose(S.conj().T @ S, np.eye(24), atol=1e-10)
assert np.allclose(transmitted(S)[:4], T, atol=1e-8)
for keep in ((0,), (0, 3), (0, 1, 3), (0, 1, 2, 3)):
    assert np.sum(transmitted(contact.scattering(keep)) > 1e-10) == len(keep)

GLx, GRx = contact.GL[1, 1], contact.GR[1, 1]
T_px = GLx * GRx / (contact.level**2 + (GLx + GRx)**2 / 4)
only_px = transmitted(contact.scattering((1,)))[0]
only_py = transmitted(contact.scattering((2,)))[0]
T_sp = transmitted(contact.scattering((0, 3)))[:2]
assert np.allclose([only_px, only_py], T_px, atol=1e-8)
assert np.allclose(np.sort([*T_sp, only_px, only_py])[::-1], T, atol=1e-8)
assert T[2] > 0.05 and T[3] < 0.02

flipped_hops = hops_al * np.array([-1, 1, 1, 1])
flipped = Contact(stretch, hops=flipped_hops, level=contact.level)
T_flipped_sp = transmitted(flipped.scattering((0, 3)))[:2]
assert T_flipped_sp[1] > 5 * T_sp[1]

F = fano(T)
bound = T.sum() / (1 - F)
assert F > 0.05 and bound > 1
bias = 0.010
current = G0 * T.sum() * bias


def thermal_conductance(temperature):
    kt = kB * temperature / e
    return quad(lambda x: contact.channels(x * kt).sum()
                / (4 * np.cosh(x / 2)**2), -30, 30, epsabs=1e-9)[0]


def show(label, values):
    text = " ".join(f"{v:.4f}" for v in np.atleast_1d(values))
    print(f"{label}: {text}")


print(f"Conductance quantum 2e^2/h: {G0*1e6:.3f} microsiemens")
print(f"Resistance at g = 1: {1/G0/1e3:.3f} kilohm")
show("Chain test current, evolved and formula (hop/hbar)",
     [measured[0], rate])
show("Chain test variance rate, evolved and formula (hop/hbar)",
     [measured[1], noise_rate])
show("Rough Al bond length (nm)", bond)
show("Rough hoppings ss, sp, pp-sigma, pp-pi (eV)", hops_al)
show("Rough s-p splitting (eV)", splitting)
show("Rough work function (eV)", work_function)
show("Hopping decay constant (1/nm)", kappa)
show("Free-electron Fermi energy above band bottom (eV)", fermi_kinetic)
show("Electrode DOS per orbital and spin (1/eV)", rho_al)
show("Symmetric contact p level above Fermi energy (eV)", symmetric.level)
show("Symmetric occupations s, px, py, pz (electrons)", occ)
show("Symmetric contact transmissions (no unit)", T_sym)
show("Symmetric contact g (2e^2/h)", T_sym.sum())
for pull in (0.03, 0.06, 0.09, 0.12):
    values = Contact(pull).channels()
    show(f"Pull {pull:.2f} nm: g, then four transmissions",
         [values.sum(), *values])
show("Pull at which g = 1 (nm)", stretch)
show("Long bond at g = 1 (nm)", np.linalg.norm(contact.right[0]))
show("p level at g = 1 (eV)", contact.level)
show("s level at g = 1 (eV)", contact.level - splitting)
show("px broadening, left and right (eV)", [GLx, GRx])
show("s-pz pair transmissions at g = 1 (no unit)", T_sp)
show("px and py transmissions at g = 1 (no unit)", [only_px, only_py])
show("Total g (2e^2/h)", T.sum())
show("s-pz pair with ss sign reversed (no unit)", T_flipped_sp)
show("Sum of squared transmissions (no unit)", np.sum(T**2))
show("Fano factor, Al contact (no unit)", F)
show("Fano factor, one open channel (no unit)", fano(np.array([1.0])))
show("Lower bound on channel number g/(1-F)", bound)
print(f"Smallest whole channel number allowed: {int(np.ceil(bound-1e-9))}")
discriminant = 2 * np.sum(T**2) - T.sum()**2
if discriminant >= 0:
    root = np.sqrt(discriminant)
    mimic = np.array([T.sum() + root, T.sum() - root]) / 2
    assert abs(fano(mimic) - F) < 1e-10
    show("Two-channel set with same g and F (no unit)", mimic)
    show("Third cumulant/mean, Al and two-channel set",
         [third(T), third(mimic)])
else:
    print("Two-channel set with same g and F: none")
    show("Third cumulant/mean, Al contact", third(T))
print(f"Bias: {bias*1e3:.1f} mV; current: {current*1e6:.4f} microampere")
print(f"Shot noise 2eIF: {2*e*current*F:.3e} A^2/Hz")
print(f"Thermal energy at 4 K: {kB*4/e*1e3:.4f} meV")
show("Thermally averaged g at 4 K and 300 K (2e^2/h)",
     [thermal_conductance(4), thermal_conductance(300)])
for label, options in (
        ("DOS -20%", {"rho": 0.8 * rho_al}),
        ("DOS +20%", {"rho": 1.2 * rho_al}),
        ("s-p splitting 4 eV", {"split": 4.0}),
        ("s-p splitting 6 eV", {"split": 6.0}),
        ("atom shifted sideways 0.02 nm", {"shift": 0.02})):
    values = Contact(stretch, **options).channels()
    show(f"{label}: g, then four transmissions", [values.sum(), *values])
for label, options in (
        ("Direct tunnelling past atom", {"direct": True}),
        ("Hopping within electrode layers", {"within": True})):
    S_extra = contact.scattering(**options)
    assert np.allclose(S_extra.conj().T @ S_extra, np.eye(24), atol=1e-9)
    values = transmitted(S_extra)
    show(f"{label}: g, then five largest T", [values.sum(), *values[:5]])
print("checks complete")
```

Output:

```
Conductance quantum 2e^2/h: 77.481 microsiemens
Resistance at g = 1: 12.906 kilohm
Chain test current, evolved and formula (hop/hbar): 0.0840 0.0840
Chain test variance rate, evolved and formula (hop/hbar): 0.0308 0.0305
Rough Al bond length (nm): 0.2860
Rough hoppings ss, sp, pp-sigma, pp-pi (eV): -1.2000 1.3000 2.1000 -0.6000
Rough s-p splitting (eV): 5.0000
Rough work function (eV): 4.0000
Hopping decay constant (1/nm): 10.2463
Free-electron Fermi energy above band bottom (eV): 11.6832
Electrode DOS per orbital and spin (1/eV): 0.0481
Symmetric contact p level above Fermi energy (eV): 1.8042
Symmetric occupations s, px, py, pz (electrons): 1.5374 0.3724 0.3724 0.7178
Symmetric contact transmissions (no unit): 0.9417 0.3049 0.3049 0.0016
Symmetric contact g (2e^2/h): 1.5530
Pull 0.03 nm: g, then four transmissions: 1.4393 0.9862 0.2262 0.2262 0.0009
Pull 0.06 nm: g, then four transmissions: 1.2207 0.9283 0.1460 0.1460 0.0005
Pull 0.09 nm: g, then four transmissions: 0.9452 0.7739 0.0855 0.0855 0.0003
Pull 0.12 nm: g, then four transmissions: 0.6708 0.5759 0.0474 0.0474 0.0001
Pull at which g = 1 (nm): 0.0842
Long bond at g = 1 (nm): 0.3581
p level at g = 1 (eV): 1.4260
s level at g = 1 (eV): -3.5740
px broadening, left and right (eV): 1.1949 0.2011
s-pz pair transmissions at g = 1 (no unit): 0.8091 0.0003
px and py transmissions at g = 1 (no unit): 0.0953 0.0953
Total g (2e^2/h): 1.0000
s-pz pair with ss sign reversed (no unit): 0.5299 0.0949
Sum of squared transmissions (no unit): 0.6728
Fano factor, Al contact (no unit): 0.3272
Fano factor, one open channel (no unit): 0.0000
Lower bound on channel number g/(1-F): 1.4864
Smallest whole channel number allowed: 2
Two-channel set with same g and F (no unit): 0.7939 0.2061
Third cumulant/mean, Al and two-channel set: 0.0444 -0.0000
Bias: 10.0 mV; current: 0.7748 microampere
Shot noise 2eIF: 8.124e-26 A^2/Hz
Thermal energy at 4 K: 0.3447 meV
Thermally averaged g at 4 K and 300 K (2e^2/h): 1.0000 1.0003
DOS -20%: g, then four transmissions: 0.9003 0.7304 0.0849 0.0849 0.0002
DOS +20%: g, then four transmissions: 1.0851 0.8714 0.1066 0.1066 0.0004
s-p splitting 4 eV: g, then four transmissions: 1.1034 0.8838 0.1096 0.1096 0.0005
s-p splitting 6 eV: g, then four transmissions: 0.9176 0.7444 0.0865 0.0865 0.0002
atom shifted sideways 0.02 nm: g, then four transmissions: 0.9942 0.8070 0.0938 0.0931 0.0003
Direct tunnelling past atom: g, then five largest T: 0.9971 0.7674 0.1146 0.1146 0.0001 0.0001
Hopping within electrode layers: g, then five largest T: 0.7395 0.5535 0.0929 0.0929 0.0003 0.0000
checks complete
```
